**Conductance peaks of MOS interface traps, tested against the nonlinear rate equation**

For a single trap level, Gp/ω peaks at ωτ = 1 with height q²N_T f0(1−f0)/(2kT); for a uniform continuum it peaks at ωτ_m = 1.98 with height 0.402 q²D_it. Here Gp is the parallel conductance per area after oxide removal, f0 the trap occupancy, N_T the areal trap density, D_it the trap density per area and energy, τ = f0/(c n_s) and τ_m = 1/(c n_s), with capture coefficient c and surface electron density n_s. The program solves the periodic nonlinear rate equation by Fourier collocation and asserts that both peak laws agree with it to within 0.1%. It also asserts the continuum conductance and capacitance at four frequencies, the shifted single-level peak when the oxide is not removed, and the recovery of Gp/ω from noise-free data. For noisy synthetic data it asserts that the peak reading and the full-curve fit return the input D_it and τ_m within stated tolerances. The output shows 9.96×10¹¹ cm⁻²eV⁻¹ and 97.7 µs from the peak, for inputs of 10¹² cm⁻²eV⁻¹ and 100 µs. It also shows that Gaussian surface-potential fluctuations of standard deviation 1 and 2 kT/q reduce the D_it read from the peak to 0.81 and 0.59 of its true value.

## Numerical check

```python
"""Conductance method for MOS interface traps.

Results under test (Gp = parallel conductance per area, oxide removed):
  single level: Gp/omega peaks at omega*tau = 1, tau = f0/(c*n_s),
                height q^2 N_T f0 (1-f0) / (2 k T)
  continuum:    Gp/omega = q^2 D_it ln(1+x^2)/(2x), x = omega*tau_m,
                tau_m = 1/(c*n_s); peak at x = 1.98, height 0.402 q^2 D_it
Symbols: f0 trap occupancy, c capture coefficient, n_s surface electron
density, N_T areal trap density, D_it trap density per area and energy.
The reference side solves the nonlinear rate equation for a periodic
surface potential; it uses neither the linearized response nor the logarithm.
"""
import numpy as np
from scipy.constants import e as q, k as k_B
from scipy.optimize import minimize_scalar, curve_fit
from scipy.special import lambertw

# ---------- periodic solution of the nonlinear trap rate equation ----------
N_TIME = 15
DRIVE = 0.01                                  # q*(ac potential)/(kT)
theta = 2 * np.pi * np.arange(N_TIME) / N_TIME
harmonics = np.fft.fftfreq(N_TIME, 1 / N_TIME)
DIFF = np.real(np.fft.ifft(1j * harmonics[:, None]
                           * np.fft.fft(np.eye(N_TIME), axis=0), axis=0))
capture = np.exp(DRIVE * np.cos(theta))       # c*n_s(t) in units of c*n_s
STEP = 0.25
ENERGY = np.arange(-20, 20 + STEP / 2, STEP)  # (E_trap - E_F)/(kT)


def trap_response(x, energies):
    """First harmonic of occupancy per unit drive; x = omega/(c*n_s)."""
    emission = np.exp(np.atleast_1d(energies).astype(float))
    matrix = np.tile(x * DIFF, (len(emission), 1, 1))
    idx = np.arange(N_TIME)
    matrix[:, idx, idx] += capture[None, :] + emission[:, None]
    rhs = np.tile(capture[None, :, None], (len(emission), 1, 1))
    occupancy = np.linalg.solve(matrix, rhs)[:, :, 0]
    return 2 / N_TIME * occupancy @ np.exp(-1j * theta) / DRIVE


def continuum_response(x):
    return STEP * np.sum(trap_response(x, ENERGY))


def find_peak(curve, low, high):
    res = minimize_scalar(lambda s: -curve(np.exp(s)), method="bounded",
                          bounds=(np.log(low), np.log(high)),
                          options={"xatol": 1e-7})
    return np.exp(res.x), -res.fun


# ---------- single level ----------
print("Single level, from the nonlinear rate equation:")
for level in (-2.0, 0.0, 1.5):
    f0 = 1 / (1 + np.exp(level))
    x_pk, h_pk = find_peak(lambda x: -trap_response(x, level)[0].imag,
                           0.05, 100)
    assert abs(x_pk * f0 - 1) < 1e-3
    assert abs(h_pk / (f0 * (1 - f0) / 2) - 1) < 1e-3
    print(f" (E-E_F)/kT={level:4.1f}: f0={f0:.4f}, peak omega*tau="
          f"{x_pk*f0:.4f}, height/(q^2 N_T/kT)={h_pk:.4f}")

# ---------- continuum ----------


def shape(x):
    return np.log1p(x**2) / (2 * x)


u_root = 2 + lambertw(-2 * np.exp(-2), 0).real
x_star = np.sqrt(np.expm1(u_root))
h_star = x_star / (1 + x_star**2)
x_num, h_num = find_peak(lambda x: -continuum_response(x).imag, 0.1, 50)
assert abs(x_num / x_star - 1) < 1e-3
assert abs(h_num / h_star - 1) < 1e-3
for x in (0.1, 0.7, 3.0, 30.0):
    response = continuum_response(x)
    assert abs(-response.imag / shape(x) - 1) < 1e-3
    assert abs(response.real / (np.arctan(x) / x) - 1) < 1e-3
print("Continuum:")
print(f" root u = {u_root:.5f}")
print(f" peak omega*tau_m: formula {x_star:.4f}, rate equation {x_num:.4f}")
print(f" height/(q^2 D_it): formula {h_star:.4f}, rate equation {h_num:.4f}")
print(f" omega*tau of a trap at E_F at the peak = {x_star/2:.4f}")
weight = -trap_response(x_star, ENERGY).imag
weight = weight / weight.sum()
centroid = np.sum(weight * ENERGY)
spread = np.sqrt(np.sum(weight * (ENERGY - centroid)**2))
print(f" responding traps at peak: mean (E-E_F)/kT = {centroid:.3f}, "
      f"std = {spread:.3f}")
ratio_low, ratio_high = (shape(x_star * r) / h_star for r in (0.2, 5.0))
single_ratio = 2 * 5 / (1 + 5**2)
print(f" ratio to peak at f_p/5 and 5f_p: continuum {ratio_low:.3f}, "
      f"{ratio_high:.3f}; single {single_ratio:.3f} (both)")

# ---------- model parameters, capacitances in nF/cm^2 ----------
T = 300.0
C_OX, C_D = 1000.0, 100.0
D_IT = 1e12                                   # cm^-2 eV^-1
C_N, N_S = 1e-8, 1e12                         # cm^3/s, cm^-3
N_T = 1e11                                    # cm^-2, single-level case
tau_m = 1 / (C_N * N_S)
nF_per_D = q * 1e9                            # q^2 D_it with D_it per eV
C_it = nF_per_D * D_IT
print("Model inputs:")
print(f" T = {T:.0f} K, Cox = {C_OX:.0f}, C_D = {C_D:.0f} nF/cm^2")
print(f" D_it = {D_IT:.2e} cm^-2 eV^-1, q^2 D_it = {C_it:.2f} nF/cm^2")
print(f" c = {C_N:.1e} cm^3/s, n_s = {N_S:.1e} cm^-3, "
      f"tau_m = {tau_m*1e6:.2f} us")
print(f" expected peak: f = {x_star/(2*np.pi*tau_m):.1f} Hz, "
      f"Gp/omega = {h_star*C_it:.2f} nF/cm^2")


def add_oxide(branch):
    """Series oxide; complex capacitance is C - j*G/omega."""
    return C_OX * branch / (C_OX + branch)


# Peak shift when the oxide is not removed: single level at E_F, f0 = 1/2
C_scale = q**2 * N_T / (k_B * T) * 1e9
C_T = C_scale / 4
x_raw, _ = find_peak(lambda x: -add_oxide(
    C_D + C_scale * trap_response(x, 0.0)[0]).imag, 0.1, 50)
shift_formula = 1 + C_T / (C_OX + C_D)
assert abs(x_raw / 2 / shift_formula - 1) < 1e-3
print(f" single level N_T = {N_T:.1e} cm^-2 at E_F: C_T = {C_T:.2f} nF/cm^2")
print(f"  raw Gm/omega peak at omega*tau = {x_raw/2:.4f}, "
      f"formula {shift_formula:.4f}")

# ---------- synthetic measurement ----------
freq = np.logspace(2, 5, 61)
omega = 2 * np.pi * freq
branch = np.array([C_D + C_it * continuum_response(w * tau_m) for w in omega])
measured = add_oxide(branch)
C_clean, G_clean = measured.real, -omega * measured.imag
rng = np.random.default_rng(7)
G_noisy = G_clean * (1 + 0.005 * rng.standard_normal(freq.size))
C_noisy = C_clean * (1 + 0.001 * rng.standard_normal(freq.size))


def remove_oxide(G, C):
    return omega * C_OX**2 * G / (G**2 + omega**2 * (C_OX - C)**2)


def read_peak(loss):
    """Cubic through the points near the maximum, in ln(omega)."""
    top = np.argmax(loss)
    s = np.log(omega / omega[top])
    near = np.abs(s) < 0.8
    poly = np.polyfit(s[near], loss[near], 3)
    res = minimize_scalar(lambda t: -np.polyval(poly, t), method="bounded",
                          bounds=(-0.5, 0.5))
    return omega[top] * np.exp(res.x), -res.fun


loss_clean = remove_oxide(G_clean, C_clean)
assert np.allclose(loss_clean, -branch.imag, rtol=1e-9)
w_clean, p_clean = read_peak(loss_clean)
# Tolerances cover the bias of the local cubic
assert abs(x_star / w_clean / tau_m - 1) < 0.02
assert abs(p_clean / (h_star * C_it) - 1) < 0.01

loss = remove_oxide(G_noisy, C_noisy)
print("Synthetic data: f/Hz, Gm/omega, Cm, Gp/omega (nF/cm^2)")
for i in range(0, 61, 10):
    print(f" {freq[i]:9.1f} {G_noisy[i]/omega[i]:8.3f} {C_noisy[i]:8.2f} "
          f"{loss[i]:8.3f}")

w_p, p_p = read_peak(loss)
D_peak, tau_peak = p_p / (h_star * nF_per_D), x_star / w_p
# Tolerances: several standard deviations of the noise plus cubic bias
assert abs(D_peak / D_IT - 1) < 0.02
assert abs(tau_peak / tau_m - 1) < 0.06
print("Inversion from the peak:")
print(f" f_p = {w_p/(2*np.pi):.1f} Hz, peak Gp/omega = {p_p:.2f} nF/cm^2")
print(f" D_it = {D_peak:.3e} cm^-2 eV^-1, tau_m = {tau_peak*1e6:.2f} us, "
      f"c = {1/(N_S*tau_peak):.3e} cm^3/s")
data_low, data_high = (np.interp(np.log(r * w_p), np.log(omega), loss) / p_p
                       for r in (0.2, 5.0))
assert abs(data_low - ratio_low) < 0.03 and abs(data_high - ratio_high) < 0.03
print(f" data ratios at f_p/5 and 5f_p: {data_low:.3f}, {data_high:.3f}")


def model(w, log_D, log_tau):
    return nF_per_D * np.exp(log_D) * shape(w * np.exp(log_tau))


fit, cov = curve_fit(model, omega, loss, p0=np.log([D_peak, tau_peak]),
                     sigma=loss)
D_fit, tau_fit = np.exp(fit)
err_D, err_tau = 100 * np.sqrt(np.diag(cov))
assert abs(D_fit / D_IT - 1) < 0.01 and abs(tau_fit / tau_m - 1) < 0.015
print(f"Full fit: D_it = {D_fit:.4e} cm^-2 eV^-1 (std {err_D:.2f} %), "
      f"tau_m = {tau_fit*1e6:.2f} us (std {err_tau:.2f} %)")

print("Wrong readings of the same data:")
print(f" single-level height rule: D_it = {2*p_p/nF_per_D:.3e} cm^-2 eV^-1")
print(f" 1/omega_p taken as tau_m: {1e6/w_p:.2f} us")
w_r, p_r = read_peak(G_noisy / omega)
print(f" oxide not removed: f_p = {w_r/(2*np.pi):.1f} Hz, "
      f"D_it = {p_r/(h_star*nF_per_D):.3e} cm^-2 eV^-1")

# ---------- Gaussian fluctuations of the surface potential ----------
print("Potential fluctuations (std in kT/q): peak, height, ratio at 5f_p")
z = np.linspace(-8, 8, 801)
gauss = np.exp(-z**2 / 2)
gauss /= gauss.sum()
for sigma in (1.0, 2.0):
    def averaged(x):
        return np.sum(gauss * shape(x * np.exp(-sigma * z)))
    x_f, h_f = find_peak(averaged, 0.2, 50)
    assert x_f > x_star
    print(f" {sigma:.0f}: omega*tau_m = {x_f:.3f}, height = {h_f:.4f} q^2 D_it,"
          f" ratio = {averaged(5*x_f)/h_f:.3f}, D_it read/true = "
          f"{h_f/h_star:.3f}")

print("checks complete")
```

Running it gives:

```
Single level, from the nonlinear rate equation:
 (E-E_F)/kT=-2.0: f0=0.8808, peak omega*tau=1.0000, height/(q^2 N_T/kT)=0.0525
 (E-E_F)/kT= 0.0: f0=0.5000, peak omega*tau=1.0000, height/(q^2 N_T/kT)=0.1250
 (E-E_F)/kT= 1.5: f0=0.1824, peak omega*tau=1.0000, height/(q^2 N_T/kT)=0.0746
Continuum:
 root u = 1.59362
 peak omega*tau_m: formula 1.9803, rate equation 1.9803
 height/(q^2 D_it): formula 0.4024, rate equation 0.4024
 omega*tau of a trap at E_F at the peak = 0.9901
 responding traps at peak: mean (E-E_F)/kT = -0.365, std = 1.467
 ratio to peak at f_p/5 and 5f_p: continuum 0.457, 0.577; single 0.385 (both)
Model inputs:
 T = 300 K, Cox = 1000, C_D = 100 nF/cm^2
 D_it = 1.00e+12 cm^-2 eV^-1, q^2 D_it = 160.22 nF/cm^2
 c = 1.0e-08 cm^3/s, n_s = 1.0e+12 cm^-3, tau_m = 100.00 us
 expected peak: f = 3151.7 Hz, Gp/omega = 64.47 nF/cm^2
 single level N_T = 1.0e+11 cm^-2 at E_F: C_T = 154.94 nF/cm^2
  raw Gm/omega peak at omega*tau = 1.1409, formula 1.1409
Synthetic data: f/Hz, Gm/omega, Cm, Gp/omega (nF/cm^2)
     100.0    3.164   206.27    5.022
     316.2    9.884   204.90   15.633
    1000.0   27.171   196.40   42.027
    3162.3   45.114   161.58   63.992
   10000.0   36.518   121.15   47.198
   31622.8   19.557   101.41   24.209
  100000.0    8.671    94.20   10.568
Inversion from the peak:
 f_p = 3225.3 Hz, peak Gp/omega = 64.20 nF/cm^2
 D_it = 9.958e+11 cm^-2 eV^-1, tau_m = 97.72 us, c = 1.023e-08 cm^3/s
 data ratios at f_p/5 and 5f_p: 0.466, 0.574
Full fit: D_it = 9.9910e+11 cm^-2 eV^-1 (std 0.06 %), tau_m = 99.84 us (std 0.08 %)
Wrong readings of the same data:
 single-level height rule: D_it = 8.014e+11 cm^-2 eV^-1
 1/omega_p taken as tau_m: 49.35 us
 oxide not removed: f_p = 3759.6 Hz, D_it = 7.075e+11 cm^-2 eV^-1
Potential fluctuations (std in kT/q): peak, height, ratio at 5f_p
 1: omega*tau_m = 2.222, height = 0.3259 q^2 D_it, ratio = 0.688, D_it read/true = 0.810
 2: omega*tau_m = 2.426, height = 0.2370 q^2 D_it, ratio = 0.826, D_it read/true = 0.589
checks complete
```
